**Back-gate control of the front threshold in a fully depleted film**

The program examines the law dV_T/dV_b = −C_sb/C_f with C_sb = C_sC_b/(C_s + C_b), where V_T is the front threshold, V_b the back-gate voltage, and C_f, C_b and C_s the capacitances per area of the front insulator, back insulator and film. With an uneven frozen film charge, it asserts that a finite-volume solution reproduces the derived intercept and slope, as well as the slopes with responding interface or bulk states. With mobile electrons included, it finds the threshold at a fixed sheet density and asserts agreement with the analytic threshold, the channel-thickness correction, the change-over bias and the back-channel slope. For the example the law gives −0.4556 V/V, and the full solution gives −0.4609 V/V at V_b = −7.5 V. With the front surface potential held fixed, bulk gap states of 10¹⁷ cm⁻³ eV⁻¹ reduce the magnitude from 0.4556 to 0.3732 V/V. The material parameters are rough values in the regime of amorphous indium-gallium-zinc-oxide transistors.

## Numerical check

```python
"""Dual-gate, fully depleted thin-film transistor (n-type channel).
Result under test: the front threshold V_T moves with back-gate bias V_b as
    dV_T/dV_b = - C_sb / C_f,   C_sb = C_s C_b / (C_s + C_b)
C_f, C_b: front and back insulator capacitance per area; C_s = eps/t: film.
Potential phi is zero where the electron density equals the donor density.
Displacement is positive from front to back. SI units inside; the frozen-charge
solver holds the front potential, the nonlinear solver holds the electron sheet
density at threshold. Example values are rough, in the regime of amorphous
indium-gallium-zinc-oxide transistors with silicon-dioxide insulators.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, logsumexp

q, eps0, hbar = const.e, const.epsilon_0, const.hbar
nm, per_cm3, per_cm2 = 1e-9, 1e6, 1e4
t_film, t_front, t_back = 50 * nm, 100 * nm, 200 * nm
k_film, k_ins = 10.0, 3.9
donors, sheet_T = 1e16 * per_cm3, 1e10 * per_cm2
T_room, T_hot = 300.0, 350.0
eps = k_film * eps0
C_s = eps / t_film
C_f, C_b = k_ins * eps0 / t_front, k_ins * eps0 / t_back
C_sb = C_s * C_b / (C_s + C_b)
ratio = C_sb / C_f


def thermal_voltage(T):
    return const.k * T / q


def cell_widths(n):
    w = np.full(n + 1, t_film / n)
    w[[0, -1]] *= 0.5
    return w


# ---- frozen film charge: front potential held, front gate voltage found ----
def frozen_threshold(V_b, phi_f, rho, n=2000, off_f=0.0, off_b=0.0,
                     q_f=0.0, q_b=0.0, C_it=0.0, g=0.0):
    """rho(x): fixed charge; g: bulk states per volume and volt."""
    x, w = np.linspace(0, t_film, n + 1), cell_widths(n)
    link = eps * n / t_film
    charge = w * rho(x)
    diag = np.full(n, 2 * link) + w[1:] * q * g
    diag[-1] += C_b + C_it - link
    rhs = charge[1:].copy()
    rhs[0] += link * phi_f
    rhs[-1] += C_b * (V_b - off_b) + q_b
    band = np.zeros((3, n))
    band[0, 1:] = -link
    band[1] = diag
    band[2, :-1] = -link
    phi = solve_banded((1, 1), band, rhs)
    D_ins = link * (phi_f - phi[0]) - charge[0] + w[0] * q * g * phi_f - q_f
    return off_f + phi_f + D_ins / C_f


def uneven_charge(x):
    u = x / t_film
    return q * donors * (1 + 2 * u**2 - 1.5 * np.sin(5 * u))


def frozen_slope(**kw):
    hi = frozen_threshold(-6.0, 0.05, uneven_charge, **kw)
    lo = frozen_threshold(-8.0, 0.05, uneven_charge, **kw)
    return (hi - lo) / 2.0


extras = dict(off_f=0.3, off_b=-0.2, q_f=2e-4, q_b=-3e-4)
Q_uneven = quad(uneven_charge, 0, t_film, epsabs=0)[0]
M_uneven = quad(lambda x: (t_film - x) * uneven_charge(x), 0, t_film,
                epsabs=0)[0]
D_uneven = (C_sb * (0.05 + 7.0 - 0.2 - M_uneven / eps)
            - C_sb / C_b * (Q_uneven - 3e-4))
V_formula = 0.3 + 0.05 + (D_uneven - 2e-4) / C_f
V_frozen = frozen_threshold(-7.0, 0.05, uneven_charge, **extras)
slope_frozen = frozen_slope(**extras)
assert abs(V_frozen - V_formula) < 1e-5       # mesh error of uneven charge
assert abs(slope_frozen + ratio) < 1e-7


def slope_interface(C_it):
    return -C_s * C_b / (C_f * (C_s + C_b + C_it))


def slope_bulk(g):
    kappa = np.sqrt(q * g / eps)
    a = eps * kappa
    return -C_b * a / (C_f * (C_b * np.sinh(kappa * t_film)
                             + a * np.cosh(kappa * t_film)))


D_it = 1e11 * per_cm2                         # states per area and volt
g_low, g_high = 1e16 * per_cm3, 1e17 * per_cm3
for C_it in (q * D_it, 1e3 * C_s):
    assert abs(frozen_slope(C_it=C_it) - slope_interface(C_it)) < 1e-7
for g in (g_low, g_high, 30 * g_high):
    assert abs(frozen_slope(g=g) - slope_bulk(g)) < 1e-5
assert abs(slope_interface(1e3 * C_s)) < 0.01 * ratio


# ---- mobile electrons included: Poisson-Boltzmann solution -----------------
def film_potential(V_f, V_b, T, n, tail, v_tail):
    vt, w = thermal_voltage(T), cell_widths(n)
    link = eps * n / t_film
    band = np.full((3, n + 1), -link)
    base = np.full(n + 1, 2 * link)
    base[0], base[-1] = link + C_f, link + C_b
    phi = np.zeros(n + 1)
    for _ in range(1500):
        free = donors * np.exp(phi / vt)
        trapped = tail * np.exp(phi / v_tail)
        res = base * phi - w * q * (donors - free - trapped)
        res[1:] -= link * phi[:-1]
        res[:-1] -= link * phi[1:]
        res[0] -= C_f * V_f
        res[-1] -= C_b * V_b
        band[1] = base + w * q * (free / vt + trapped / v_tail)
        step = solve_banded((1, 1), band, -res)
        phi += step
        if np.max(np.abs(step)) < 1e-8:
            return phi
    raise RuntimeError("Poisson iteration did not converge")


def threshold(V_b, T=T_room, n=600, tail=0.0, v_tail=0.05):
    """Front gate voltage and potential at the fixed free sheet density."""
    vt, log_w = thermal_voltage(T), np.log(cell_widths(n) * donors)

    def excess(V_f):
        phi = film_potential(V_f, V_b, T, n, tail, v_tail)
        return logsumexp(phi / vt + log_w) - np.log(sheet_T)
    V_f = brentq(excess, -12.0, 12.0, xtol=1e-9)
    return V_f, film_potential(V_f, V_b, T, n, tail, v_tail)


def full_slope(V_b, **kw):
    return threshold(V_b + 0.5, **kw)[0] - threshold(V_b - 0.5, **kw)[0]


vt = thermal_voltage(T_room)
Q_film = q * donors * t_film
M_film = q * donors * t_film**2 / 2


def channel_model(V_b):
    """Analytic threshold, front potential, rear displacement, mean field."""
    phi_s = 0.0
    for _ in range(50):
        D_rear = C_sb * (phi_s - V_b - M_film / eps) - C_sb / C_b * Q_film
        field = (D_rear + q * sheet_T / 2) / eps
        phi_s = vt * np.log(sheet_T * field / (vt * donors))
    return phi_s + (D_rear + q * sheet_T) / C_f, phi_s, D_rear, field


V_start, V_end, V_mid = -10.0, -5.0, -7.5
VT_start, phi_start = threshold(V_start)
VT_end, phi_end = threshold(V_end)
model_start, model_end = channel_model(V_start), channel_model(V_end)
assert abs(VT_start - model_start[0]) < 3e-3
assert abs(VT_end - model_end[0]) < 3e-3
shift_law, shift_full = -ratio * (V_end - V_start), VT_end - VT_start
assert abs(shift_full / shift_law - 1) < 0.03  # finite channel thickness

slope_mid = full_slope(V_mid)
slope_fine = full_slope(V_mid, n=1200)
assert abs(slope_fine - slope_mid) < 1e-4
field_mid = channel_model(V_mid)[3]
drift = -vt * C_sb / (eps * field_mid)
correction = (1 + ratio) * drift
assert abs((slope_mid + ratio) / correction - 1) < 0.05
slope_hot = full_slope(V_mid, T=T_hot)
tail_density, tail_width = 1e17 * per_cm3, 0.05
slope_tail = full_slope(V_mid, tail=tail_density, v_tail=tail_width)
assert abs(slope_tail) < abs(slope_mid)

# ---- range of the law: where the first electrons gather --------------------


def front_share(phi):
    n = len(phi) - 1
    density = cell_widths(n) * np.exp(phi / vt)
    return (density[:n // 2].sum() + density[n // 2] / 2) / density.sum()


def end_difference(V_b):
    phi = threshold(V_b)[1]
    return phi[0] - phi[-1]


V_cross = brentq(end_difference, -2.0, 2.0, xtol=1e-5)
phi_even = vt * np.log(sheet_T / (donors * t_film))
V_cross_formula = phi_even - (Q_film - q * sheet_T) / (2 * C_b)
assert abs(V_cross - V_cross_formula) < 0.01
share_end = front_share(phi_end)
V_back_on = 10.0
share_back = front_share(threshold(V_back_on)[1])
assert share_end > 0.95 and share_back < 0.05
slope_back = full_slope(V_back_on)
slope_back_formula = -C_b * (C_s + C_f) / (C_s * C_f)
assert abs(slope_back / slope_back_formula - 1) < 0.03
phi_b_formula = model_start[1] - model_start[2] / C_s - M_film / eps
assert abs(phi_start[-1] - phi_b_formula) < 3e-3
gap_drop = 3.0                                # rough gap, in volts
V_hole = -gap_drop - (C_s * (gap_drop - M_film / eps) + Q_film) / C_b

# ---- quantum confinement, degeneracy, insulator field, tunnelling ----------
mass = 0.34 * const.m_e                       # rough isotropic mass
airy = -ai_zeros(400)[0]


def confinement_drift(scale_over_kT):
    """d(phi_f)/d(ln field), in units of kT/q, for a triangular well."""
    levels = airy * scale_over_kT
    weight = np.exp(-(levels - levels[0]))
    return 2 / 3 * np.sum(weight * levels) / weight.sum()


assert abs(confinement_drift(0.1) - 1) < 0.05  # classical limit
well = (hbar**2 / (2 * mass))**(1 / 3) * (q * field_mid)**(2 / 3)
quantum_factor = confinement_drift(well / (const.k * T_room))
slope_quantum = -ratio + quantum_factor * correction
N_c = 2 * (mass * const.k * T_room / (2 * np.pi * hbar**2))**1.5
n_surface = donors * np.exp(phi_start[0] / vt)
F_front = (VT_start - phi_start[0]) / t_front
F_back = (phi_start[-1] - V_start) / t_back
F_max = max(F_front, F_back)
barrier, m_tunnel = 3.0 * q, 0.4 * const.m_e  # rough values
tunnel_exponent = (4 * np.sqrt(2 * m_tunnel) * barrier**1.5
                   / (3 * hbar * q * F_max))
assert F_max < 1e9 and tunnel_exponent > 100 and n_surface < 0.1 * N_c


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}")


to_nF = 1e5                                   # F/m2 to nF/cm2
print(f"film, front, back thickness: {t_film/nm:.0f}, {t_front/nm:.0f},"
      f" {t_back/nm:.0f} nm")
print(f"relative permittivity film, insulators: {k_film:.1f}, {k_ins:.1f}")
show("donor density", donors / per_cm3, "cm^-3", ".1e")
show("threshold sheet density", sheet_T / per_cm2, "cm^-2", ".1e")
show("kT/q at 300 K", vt * 1e3, "mV", ".2f")
show("C_f", C_f * to_nF, "nF/cm2", ".2f")
show("C_b", C_b * to_nF, "nF/cm2", ".2f")
show("C_s", C_s * to_nF, "nF/cm2", ".2f")
show("series C_sb", C_sb * to_nF, "nF/cm2", ".2f")
show("slope, derived law", -ratio, "V/V")
show("slope, thin-film limit -C_b/C_f", -C_b / C_f, "V/V")
show("slope, frozen uneven charge", slope_frozen, "V/V")
show("intercept test, solver minus formula", (V_frozen - V_formula) * 1e6,
     "uV", ".2f")
show("V_T at V_b=-10 V, full solution", VT_start, "V")
show("V_T at V_b=-10 V, analytic", model_start[0], "V")
show("V_T at V_b=-5 V, full solution", VT_end, "V")
show("V_T at V_b=-5 V, analytic", model_end[0], "V")
show("shift from -10 to -5 V, law", shift_law, "V")
show("shift from -10 to -5 V, full", shift_full, "V")
show("slope at V_b=-7.5 V, full", slope_mid, "V/V")
show("slope change, mesh 600 to 1200", slope_fine - slope_mid, "V/V", ".1e")
show("mean channel field at -7.5 V", field_mid / 1e8, "MV/cm")
show("kT/(q field), channel width", vt / field_mid / nm, "nm", ".2f")
show("thickness correction, analytic", correction, "V/V", ".5f")
show("thickness correction, full", slope_mid + ratio, "V/V", ".5f")
show("equal-surface V_b, full", V_cross, "V")
show("equal-surface V_b, formula", V_cross_formula, "V")
show("front-half electron share, V_b=-5 V", 100 * share_end, "%", ".2f")
show("front-half electron share, V_b=+10 V", 100 * share_back, "%", ".2f")
show("slope at V_b=+10 V, full", slope_back, "V/V")
show("back-channel slope, formula", slope_back_formula, "V/V")
show("back surface potential, V_b=-10 V", phi_start[-1], "V")
show("V_b for a 3 V film drop", V_hole, "V", ".1f")
show("slope at 350 K, V_b=-7.5 V", slope_hot, "V/V")
show("slope with quantum confinement", slope_quantum, "V/V")
show("quantum/classical drift", quantum_factor, "(ratio)", ".2f")
show("tail density at phi=0", tail_density / per_cm3, "cm^-3", ".1e")
show("tail energy width", tail_width * 1e3, "meV", ".0f")
show("slope with tail trapping", slope_tail, "V/V")
show("slope, bulk states 1e16 /cm3/eV, fixed phi_f", slope_bulk(g_low), "V/V")
show("slope, bulk states 1e17 /cm3/eV, fixed phi_f", slope_bulk(g_high), "V/V")
show("C_it for 1e11 /cm2/eV", q * D_it * to_nF, "nF/cm2", ".2f")
show("slope with these back states, fixed phi_f", slope_interface(q * D_it), "V/V")
show("surface density/N_c, V_b=-10 V", n_surface / N_c, "(ratio)")
show("front insulator field, V_b=-10 V", F_front / 1e8, "MV/cm", ".3f")
show("back insulator field, V_b=-10 V", F_back / 1e8, "MV/cm", ".3f")
show("field/rough 10 MV/cm breakdown", F_max / 1e9, "(ratio)", ".3f")
show("tunnelling exponent", -tunnel_exponent, "(natural log)", ".0f")
print("checks complete")
```

Running it gives:

```
film, front, back thickness: 50, 100, 200 nm
relative permittivity film, insulators: 10.0, 3.9
donor density: 1.0e+16 cm^-3
threshold sheet density: 1.0e+10 cm^-2
kT/q at 300 K: 25.85 mV
C_f: 34.53 nF/cm2
C_b: 17.27 nF/cm2
C_s: 177.08 nF/cm2
series C_sb: 15.73 nF/cm2
slope, derived law: -0.4556 V/V
slope, thin-film limit -C_b/C_f: -0.5000 V/V
slope, frozen uneven charge: -0.4556 V/V
intercept test, solver minus formula: -0.04 uV
V_T at V_b=-10 V, full solution: 4.4515 V
V_T at V_b=-10 V, analytic: 4.4516 V
V_T at V_b=-5 V, full solution: 2.1459 V
V_T at V_b=-5 V, analytic: 2.1459 V
shift from -10 to -5 V, law: -2.2779 V
shift from -10 to -5 V, full: -2.3056 V
slope at V_b=-7.5 V, full: -0.4609 V/V
slope change, mesh 600 to 1200: -1.1e-06 V/V
mean channel field at -7.5 V: 0.1262 MV/cm
kT/(q field), channel width: 2.05 nm
thickness correction, analytic: -0.00530 V/V
thickness correction, full: -0.00532 V/V
equal-surface V_b, full: -0.2302 V
equal-surface V_b, formula: -0.2272 V
front-half electron share, V_b=-5 V: 99.97 %
front-half electron share, V_b=+10 V: 0.00 %
slope at V_b=+10 V, full: -0.5933 V/V
back-channel slope, formula: -0.5975 V/V
back surface potential, V_b=-10 V: -0.8235 V
V_b for a 3 V film drop: -34.0 V
slope at 350 K, V_b=-7.5 V: -0.4618 V/V
slope with quantum confinement: -0.4654 V/V
quantum/classical drift: 1.86 (ratio)
tail density at phi=0: 1.0e+17 cm^-3
tail energy width: 50 meV
slope with tail trapping: -0.4348 V/V
slope, bulk states 1e16 /cm3/eV, fixed phi_f: -0.4461 V/V
slope, bulk states 1e17 /cm3/eV, fixed phi_f: -0.3732 V/V
C_it for 1e11 /cm2/eV: 16.02 nF/cm2
slope with these back states, fixed phi_f: -0.4209 V/V
surface density/N_c, V_b=-10 V: 0.0133 (ratio)
front insulator field, V_b=-10 V: 0.440 MV/cm
back insulator field, V_b=-10 V: 0.459 MV/cm
field/rough 10 MV/cm breakdown: 0.046 (ratio)
tunnelling exponent: -489 (natural log)
checks complete
```
